# Electrocaloric effect of a field perpendicular to a tetragonal polarization

## Problem

A ferroelectric crystal with a cubic parent phase has, per unit volume, the free energy

\[
\begin{aligned}
G={}&G_{\rm lat}(T)+\tfrac12 a(T)\,|\mathbf P|^2+\tfrac14\beta_1(P_x^4+P_y^4+P_z^4)\\
&+\tfrac12\beta_2(P_x^2P_y^2+P_y^2P_z^2+P_z^2P_x^2)-\mathbf E\cdot\mathbf P ,
\end{aligned}
\]

with \(a(T)=\alpha_0(T-T_0)\) and \(\alpha_0>0\). The coefficients \(\beta_1,\beta_2\) do not depend on temperature. \(\mathbf P\) is the polarization and \(\mathbf E\) the macroscopic field inside the crystal. The stress is zero throughout, and the lattice heat capacity \(C_{\rm lat}\), per volume, is positive. At \(T<T_0\) the crystal is a single domain in the locally stable state \(\mathbf P=(0,0,P_0)\), \(P_0>0\). A field is then applied with \(E_z=0\), and the crystal stays in this domain.

1. Find \(P_0\) and the conditions for local stability.
2. Show that the field increases the entropy at constant temperature, and find the increase for a weak field.
3. Show that the crystal cools if the field is applied adiabatically and reversibly.
4. Find the field along \(x\) at which the domain ceases to be stable.
5. Evaluate the effect for \(\alpha_0=1/(\varepsilon_0\mathcal C)\) with Curie constant \(\mathcal C=10^5\) K, \(T_0=450\) K, \(\beta_1=2\times10^9\) and \(\beta_2=5\times10^9\) J m⁵/C⁴, \(C_{\rm lat}=3\times10^6\) J/(m³ K), \(T=300\) K and \(E=0.01\) MV/cm.
6. Determine how the sign of the effect changes if the field is tilted, if depolarizing fields arise, if \(\beta_2\) depends on temperature, or if sixth-order terms matter.

## Solution

### 1. The stable state

For \(\mathbf P=(0,0,P_z)\) without a field, equilibrium requires \(aP_z+\beta_1P_z^3=0\). The polar solution is

\[
P_0^2=-\frac a{\beta_1}=\frac{\alpha_0(T_0-T)}{\beta_1}.
\]

The second derivatives of \(G\) at this point are

\[
\begin{aligned}
k_\parallel&=a+3\beta_1P_0^2=2\beta_1P_0^2,\\
k_\perp&=a+\beta_2P_0^2=(\beta_2-\beta_1)P_0^2 ,
\end{aligned}
\]

where \(a=-\beta_1P_0^2\) was used. The mixed derivatives vanish. Both stiffnesses are positive if and only if

\[
\beta_1>0,\qquad \beta_2>\beta_1 .
\]

The second condition says that the polarization resists being turned away from the cube axis. It also fixes the sign of the caloric effect.

### 2. The entropy

The entropy is \(S=-dG/dT\), taken at fixed field and at the equilibrium polarization. The polarization itself changes with temperature, but this contributes nothing, because \(\partial G/\partial P_i=0\) at equilibrium. Only the explicit temperature dependence remains:

\[
S=S_{\rm lat}(T)-\tfrac12\alpha_0|\mathbf P|^2 .
\]

The entropy thus depends on the length of \(\mathbf P\) and not on its direction. The question is whether a perpendicular field makes \(\mathbf P\) longer or shorter.

Let \(p^2=P_x^2+P_y^2\). Since \(E_z=0\), the equilibrium condition for \(P_z\) is

\[
P_z\left(a+\beta_1P_z^2+\beta_2p^2\right)=0 .
\]

In the original domain \(P_z\ne0\), so the bracket vanishes. With \(a=-\beta_1P_0^2\) this gives

\[
P_z^2=P_0^2-\frac{\beta_2}{\beta_1}p^2 .
\]

Adding \(p^2\) yields

\[
|\mathbf P|^2=P_0^2-\left(\frac{\beta_2}{\beta_1}-1\right)p^2 .
\]

The field adds \(p^2\) to the squared length, while the quartic coupling removes the larger amount \((\beta_2/\beta_1)p^2\) from the polar component. The polarization turns and becomes shorter. The entropy change at constant temperature is

\[
\Delta S=\frac{\alpha_0}{2}\left(\frac{\beta_2}{\beta_1}-1\right)p^2>0 .
\]

No expansion in the field has been made. Within this model the relation holds for every field direction in the \(xy\) plane, as long as the crystal remains on the branch with \(P_z\neq0\).

For a weak field the transverse response is linear and the same in all directions of the plane, \(p=E/k_\perp\). Therefore

\[
\Delta S=\frac{\alpha_0(\beta_2-\beta_1)}{2\beta_1}\,
\frac{E^2}{(\beta_2-\beta_1)^2P_0^4}
=\frac{\alpha_0E^2}{2\beta_1(\beta_2-\beta_1)P_0^4}.
\]

The Maxwell relation \(\partial S/\partial E=\partial P_E/\partial T\), with \(P_E\) the polarization along the field, gives the same result by another route. Here \(P_E=\chi_\perp E\) with

\[
\chi_\perp=\frac1{k_\perp}=\frac{\beta_1}{(\beta_2-\beta_1)\alpha_0(T_0-T)} .
\]

Integration over the field gives \(\Delta S=\frac12E^2\,d\chi_\perp/dT\), and

\[
\frac{d\chi_\perp}{dT}=\frac{\beta_1}{(\beta_2-\beta_1)\alpha_0(T_0-T)^2}
=\frac{\alpha_0}{\beta_1(\beta_2-\beta_1)P_0^4}.
\]

The entropy rises because heating softens the crystal against rotation of its polarization.

### 3. Adiabatic cooling

The total entropy increases with temperature at fixed field. To see this, differentiate the equilibrium conditions with respect to \(T\). With \(H\) the matrix of second derivatives of \(G\),

\[
H\frac{\partial\mathbf P}{\partial T}+\alpha_0\mathbf P=0,
\qquad
\frac{\partial\mathbf P}{\partial T}=-\alpha_0H^{-1}\mathbf P .
\]

Hence

\[
\frac{\partial S}{\partial T}=\frac{C_{\rm lat}}T-\alpha_0\mathbf P\cdot\frac{\partial\mathbf P}{\partial T}
=\frac{C_{\rm lat}}T+\alpha_0^2\,\mathbf P\cdot H^{-1}\mathbf P>0 ,
\]

since \(H\) is positive definite in a stable state. Reversible adiabatic application keeps the total entropy constant, so \(S(T_f,E)=S(T_i,0)\). Part 2 gives \(S(T_i,E)>S(T_i,0)\), and therefore \(S(T_f,E)<S(T_i,E)\). Because \(S\) rises with \(T\), it follows that \(T_f<T_i\).

To leading order in the field the entropy balance is \(\Delta S+(C/T)\Delta T=0\), or

\[
\Delta T=-\frac{T\,\Delta S}{C},\qquad
C=C_{\rm lat}+\frac{T\alpha_0^2}{2\beta_1}.
\]

The second term of \(C\) is \(T\alpha_0^2P_0^2/k_\parallel\), the polar heat capacity without a field. When the field is removed reversibly, the crystal warms back to its initial temperature.

### 4. Limit of the domain

For a field along \(x\), \(P_x=p\) and \(P_y=0\). The equilibrium condition for \(P_x\), with \(P_z^2\) from part 2, is

\[
\begin{aligned}
E&=p\left[a+\beta_1p^2+\beta_2P_z^2\right]\\
&=p\left[(\beta_2-\beta_1)P_0^2-\frac{\beta_2^2-\beta_1^2}{\beta_1}p^2\right].
\end{aligned}
\]

Along this branch \(dE/dp=H_{xx}-H_{xz}^2/H_{zz}\), with \(H_{zz}=2\beta_1P_z^2>0\). Stability in the \(xz\) plane therefore ends where \(dE/dp=0\). Motion towards \(y\) has the stiffness \(a+\beta_2(p^2+P_z^2)=(\beta_2-\beta_1)P_z^2\), which is still positive there. The limit is

\[
p_*^2=\frac{\beta_1P_0^2}{3(\beta_1+\beta_2)},\qquad
E_*=\tfrac23(\beta_2-\beta_1)P_0^2\,p_* .
\]

Beyond \(E_*\) the polarization turns uniformly into the field direction. Since \(E_*\propto P_0^3\), a field that is weak far below \(T_0\) may not be weak close to it.

The domain is only metastable in any field \(E>0\) along \(x\): a domain polarized along \(+x\) has a lower energy, by about \(EP_0\). "Stable" therefore means locally stable, and the result requires that no such domains nucleate or grow.

### 5. Numerical example

The Curie constant gives \(\alpha_0=1.129\times10^6\) J m/(C² K). Then

\[
P_0^2=\frac{1.129\times10^6\times150}{2\times10^9}=0.0847\ \text{C}^2/\text{m}^4,
\]

so \(P_0=0.291\) C/m², or 29.1 μC/cm². The transverse stiffness is \(k_\perp=3\times10^9\times0.0847=2.54\times10^8\) J m/C². With \(E=10^6\) V/m,

\[
p=\frac{10^6}{2.54\times10^8}=3.94\times10^{-3}\ \text{C/m}^2 .
\]

The polar component falls by 0.0067 μC/cm² and the length of \(\mathbf P\) by 0.0040 μC/cm². The entropy change is

\[
\Delta S=\tfrac12(1.129\times10^6)(1.5)(3.94\times10^{-3})^2
\approx13.1\ \text{J/(m}^3\,\text{K)} .
\]

The polar heat capacity is \(0.096\times10^6\) J/(m³ K), so \(C=3.10\times10^6\) J/(m³ K) and

\[
\Delta T=-\frac{300\times13.1}{3.10\times10^6}\ \text{K}\approx-1.27\ \text{mK}.
\]

The switching limit at a constant 300 K is \(E_*=0.152\) MV/cm. If the field is raised adiabatically, the crystal has cooled by about 0.67 K at the limit, which then lies at 0.153 MV/cm. To see how far the weak-field formula reaches, the condition \(S(T_f,E)=S(T_i,0)\) was also solved numerically without expansion, with the equilibrium polarization found by Newton's method. All values start from 300 K:

| \(E\) (MV/cm) | full \(\Delta T\) (mK) | weak-field \(\Delta T\) (mK) |
|---|---|---|
| 0.01 | −1.27 | −1.27 |
| 0.05 | −32.8 | −31.8 |
| 0.10 | −148 | −127 |

The full cooling is larger because the negative cubic term in \(E(p)\) makes \(p\) grow faster than linearly. At a fixed 0.01 MV/cm, the full solution gives −0.60 mK from 250 K, −3.3 mK from 350 K and −15.6 mK from 400 K. The growth follows mainly from the factor \(1/(T_0-T)^2\) in \(\Delta S\).

### 6. Where the sign changes

**Tilted field.** Let the field be turned by a small angle \(\delta\) from the perpendicular towards \(+\mathbf P\), so that \(E_z\approx E\delta\). This component lengthens the polarization by \(E_z/k_\parallel\) and changes the entropy by \(-\alpha_0P_0E_z/k_\parallel=-\alpha_0E\delta/(2\beta_1P_0)\). Adding the transverse effect gives, to leading order,

\[
\Delta S=\frac{\alpha_0E}{2\beta_1P_0}\left(\frac p{P_0}-\delta\right).
\]

The sign changes when \(\delta\) equals the angle \(p/P_0\) through which the field turns the polarization. In the example this is 0.775°. The full solution gives a warming of 0.37 mK for a tilt of 1° towards \(+\mathbf P\), and a cooling of 2.9 mK for 1° towards \(-\mathbf P\). For comparison, the same field applied entirely along \(+\mathbf P\) warms the crystal by 93 mK. The longitudinal effect is linear in the field and the transverse one quadratic, so alignment becomes more critical as the field is reduced.

**Depolarizing field.** The condition \(E_z=0\) concerns the field inside the crystal. Suppose that the charge which compensates \(P_0\) on the polar faces stays fixed. A change \(\eta=P_z-P_0\) then creates the field \(E_z=-N\eta/\varepsilon_0\), where \(N\) is the depolarization factor along \(z\). To first order in \(\eta\) and \(p^2\), equilibrium requires

\[
k_\parallel\eta+\beta_2P_0p^2=-\frac{N\eta}{\varepsilon_0}.
\]

With \(\chi_r=1/(\varepsilon_0k_\parallel)\), the relative susceptibility along \(\mathbf P\), the solution is

\[
\eta=-\frac{\beta_2}{\beta_1}\,\frac{p^2}{2P_0}\,\frac1{1+N\chi_r}.
\]

The squared length changes by \(p^2+2P_0\eta\), and hence

\[
\Delta S=\frac{\alpha_0p^2}2\left[\frac{\beta_2/\beta_1}{1+N\chi_r}-1\right].
\]

The depolarizing field reduces the drop of \(P_z\) by the factor \(1+N\chi_r\), and holds \(P_z\) nearly fixed when \(N\chi_r\gg1\), while the transverse component still adds to the length. The sign changes at \(N=(\beta_2/\beta_1-1)/\chi_r=1.5/333=0.0045\). For \(N=1\), a plate thin along \(z\), the entropy falls by 8.7 J/(m³ K), and the crystal would warm.

A plate that is thin along \(x\), with electrodes covering its \(x\) faces, avoids this in its interior. Each electrode is an equipotential, so \(E_z\) vanishes at its surface, and the fields of charges on the distant polar ends are screened within a distance of the order of the plate thickness.

**Temperature-dependent anisotropy.** If \(\beta_2\) varies with temperature while \(\beta_1\) does not, the Maxwell form of part 2 still applies, with

\[
\frac1{\chi_\perp}\frac{d\chi_\perp}{dT}=\frac1{T_0-T}-\frac1{\beta_2-\beta_1}\frac{d\beta_2}{dT}.
\]

The effect reverses if \(d\beta_2/dT>(\beta_2-\beta_1)/(T_0-T)\). In the example the threshold is \(2\times10^7\) J m⁵/(C⁴ K), an increase of \(\beta_2\) by 0.4% per kelvin.

**Sixth-order terms.** Add to \(G\) the terms

\[
\frac{g_1}6\sum_iP_i^6+\frac{g_2}2\left[P_x^4(P_y^2+P_z^2)+P_y^4(P_x^2+P_z^2)+P_z^4(P_x^2+P_y^2)\right].
\]

With \(u=P_0^2\), equilibrium now reads \(a=-\beta_1u-g_1u^2\), and the transverse stiffness is

\[
k_\perp=a+\beta_2u+g_2u^2=(\beta_2-\beta_1)u+(g_2-g_1)u^2 .
\]

For a longitudinally stable state \(u\) falls on heating. The entropy therefore increases with the field if \(dk_\perp/du>0\), that is, if \(\beta_2-\beta_1>2(g_1-g_2)u\). Transverse stability requires \(\beta_2-\beta_1>(g_1-g_2)u\), which is the weaker condition if \(g_1>g_2\). In that case a range lies between the two conditions in which the tetragonal state is stable and a perpendicular field warms it.

For \(g_1=5\times10^{10}\) J m⁹/C⁶ and \(g_2=0\), the other parameters being unchanged, \(u=0.0415\) C²/m⁴ and \(g_1u=2.1\times10^9\) J m⁵/C⁴. This lies between \(1.5\times10^9\) and \(3\times10^9\), the edges of the range. A field of 0.001 MV/cm then lowers the entropy by 0.72 J/(m³ K). Stability alone thus fixes the sign in the quartic model, but not when sixth-order terms are large enough.

Small sixth-order terms matter much less. Let \(v=\alpha_0(T_0-T)/\beta_1\) be the quartic value of \(P_0^2\). To first order \(u=v-g_1v^2/\beta_1\), so that

\[
k_\perp=(\beta_2-\beta_1)v+Bv^2,\qquad B=g_2-\frac{\beta_2}{\beta_1}g_1 ,
\]

\[
\chi_\perp=\frac1{(\beta_2-\beta_1)v}-\frac B{(\beta_2-\beta_1)^2}.
\]

To this order the correction to \(\chi_\perp\) is independent of temperature and drops out of the weak-field \(\Delta S\). With either coefficient set to \(2\times10^9\) J m⁹/C⁶ and the other to zero, the weak-field \(\Delta S\) at 300 K changes by only 0.2 to 0.3%.

### Comparison with a real crystal

The values of \(\mathcal C\), \(T_0\) and \(P_0\) are round numbers of the size expected for a tetragonal lead strontium titanate crystal near room temperature; they are not fitted to a composition. The anisotropy \(\beta_2-\beta_1\) is assumed, not taken from measurements. At given \(\beta_1\) and \(P_0\) the weak-field entropy change is inversely proportional to it, so the cooling in a real crystal may differ severalfold from the example. Even the sign is not general, because it is the sign of \(d\chi_\perp/dT\). BaTiO₃ and PbTiO₃ have \(\beta_1<0\) and need higher-order terms, so the quartic model does not describe them. In tetragonal BaTiO₃ near room temperature \(\chi_\perp\) grows on cooling towards the orthorhombic phase, and a perpendicular field warms the crystal. For switching by 90° domain walls and for breakdown, fields of 0.02 and 0.1 MV/cm are assumed. Both depend strongly on the sample, and a crystal with mobile walls can switch below 0.01 MV/cm. The example lies below both assumed values, but the two larger fields in the table do not lie below the switching field and illustrate the model only.

The result is also sensitive to the assumption of a single domain. If a volume fraction of 1.35% is already polarized along \(+x\), its longitudinal entropy decrease, 961 J/(m³ K), cancels the increase in the rest. Domains that switch while the field is on also release up to about \(EP_0=2.9\times10^5\) J/m³ as heat, so a still smaller switched fraction suffices.

For a plate 0.5 mm thick the voltage is 500 V. With a rough sound speed of 4000 m/s and a thermal diffusivity of \(10^{-6}\) m²/s, sound crosses the plate in about \(10^{-4}\) ms, and heat leaves it in about 25 ms (thickness squared over \(\pi^2\) times the diffusivity). The second time assumes faces held at fixed temperature. A field ramp of 1 ms therefore leaves time for the stress to relax. With such faces, a linear ramp loses about 8% of the mean temperature change, in layers near the faces, while the centre of the plate stays adiabatic. A loss tangent of 0.01 adds about 0.01 mK of warming, estimated as a quarter of a sinusoidal cycle, \(\frac\pi4\chi_\perp E^2\tan\delta_{\rm loss}/C\). Leakage at a rough conductivity of \(10^{-10}\) S/m adds about \(1\times10^{-5}\) mK during a linear ramp, and \(3\times10^{-5}\) mK per millisecond at the full field. For these inputs, alignment and domain purity limit the effect far more than losses do.

Numbers in the example were calculated in double precision.
